# Molecular-flow conductance of a thin aperture for air: verification in Python

```python
"""
Result under test: a thin aperture of area A has the molecular-flow conductance
    C = A * v_mean / 4 = A * sqrt(k T / (2 pi m)),
which is about 11.6 L/s for dry air, A = 1 cm^2 and T = 293 K.
k: Boltzmann constant, T: temperature, m: molecular mass,
v_mean = sqrt(8 k T / (pi m)): mean speed.
For a mixture, C is the average over species weighted by mole fraction.
Also tested: aperture in series with a pump, loss in a plate of small
thickness, and the sqrt(2) in the mean free path. SI units inside the program.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

rng = np.random.default_rng(12345)
k = const.k
litre = const.liter
torr = const.torr
cm = const.centi

# Inputs
T = 293.0
area = 1.0 * cm**2
diameter = np.sqrt(4 * area / np.pi)
radius = diameter / 2
names = ["N2", "O2", "Ar", "CO2"]
fractions = np.array([0.7808, 0.2095, 0.0093, 0.0004])
molar_g = np.array([2 * 14.007, 2 * 15.999, 39.948, 12.011 + 2 * 15.999])
water_g = 2 * 1.008 + 15.999
p_up = 1e-4 * torr
pump_speed = 100 * litre
volume_up = 30 * litre
volume_down = 10 * litre
thickness = 0.2e-3
molecule_diameter = 0.37e-9      # rough effective value for air
assert abs(fractions.sum() - 1) < 1e-12


def mass(grams_per_mole):
    return grams_per_mole * 1e-3 / const.N_A


def mean_speed(m, temp=T):
    return np.sqrt(8 * k * temp / (np.pi * m))


def conductance(m, temp=T):
    return area * mean_speed(m, temp) / 4


masses = mass(molar_g)
mean_molar_g = fractions @ molar_g
m_air = mass(mean_molar_g)
c_species = conductance(masses)
c_mix = fractions @ c_species
c_mean_mass = conductance(m_air)


# Test: one-way flux per unit density from the Maxwell distribution
def flux_by_quadrature(m):
    s = np.sqrt(k * T / m)
    norm = s * np.sqrt(2 * np.pi)
    return quad(lambda v: v * np.exp(-v**2 / (2 * s**2)) / norm,
                0, 12 * s, epsabs=1e-10, epsrel=1e-11)[0]


flux_quad = np.array([flux_by_quadrature(m) for m in masses])
c_quad = area * (fractions @ flux_quad)
assert np.allclose(area * flux_quad, c_species, rtol=1e-8)
assert abs(c_quad / litre - 11.6) < 0.05
assert abs(c_mean_mass / litre - 11.6) < 0.05


# Test: count molecules that fly through a round hole in a short time
def count_conductance(chunks=4, per_chunk=2_000_000):
    sigma = np.sqrt(k * T / masses)
    dt = 0.2 * cm / sigma.max()
    depth = 6 * sigma.max() * dt
    half_width = radius + depth
    box = depth * (2 * half_width)**2
    hits = 0
    for _ in range(chunks):
        s = rng.choice(sigma, size=per_chunk, p=fractions)
        z = rng.uniform(0, depth, per_chunk)
        vz = s * rng.standard_normal(per_chunk)
        reach = vz * dt > z
        s, z, vz = s[reach], z[reach], vz[reach]
        flight = z / vz
        x = rng.uniform(-half_width, half_width, z.size)
        y = rng.uniform(-half_width, half_width, z.size)
        x = x + s * rng.standard_normal(z.size) * flight
        y = y + s * rng.standard_normal(z.size) * flight
        hits += np.count_nonzero(x**2 + y**2 < radius**2)
    return hits / (chunks * per_chunk) * box / dt, hits


c_count, hits = count_conductance()
# The statistical error is about 0.5 percent; four times that is allowed.
assert abs(c_count / c_mix - 1) < 0.02

# Series connection of aperture and pump
s_eff = c_mix * pump_speed / (c_mix + pump_speed)
p_down = p_up * c_mix / (c_mix + pump_speed)
throughput = c_mix * (p_up - p_down)
leak = s_eff * p_up


# Test: fill two empty chambers through the leak until the flow is steady
def balance(t, p):
    through = c_quad * (p[0] - p[1])
    return [(leak - through) / volume_up,
            (through - pump_speed * p[1]) / volume_down]


run = solve_ivp(balance, (0, 100), [0.0, 0.0], method="LSODA",
                rtol=1e-9, atol=1e-13)
assert run.success
assert abs(run.y[0, -1] / p_up - 1) < 1e-5
assert abs(run.y[1, -1] / p_down - 1) < 1e-5


# Test: transmission of a short round channel with diffusely emitting walls
def trace_transmission(length, count=2_000_000):
    r = radius * np.sqrt(rng.random(count))
    u = rng.random(count)
    phi = 2 * np.pi * rng.random(count)
    dx, dy = np.sqrt(u) * np.cos(phi), np.sqrt(u) * np.sin(phi)
    a, b = dx**2 + dy**2, r * dx
    path = (-b + np.sqrt(b**2 + a * (radius**2 - r**2))) / a
    z = path * np.sqrt(1 - u)
    passed = np.count_nonzero(z >= length)
    z = z[z < length]
    struck = z.size / count
    while z.size:
        u = rng.random(z.size)
        phi = 2 * np.pi * rng.random(z.size)
        inward = np.sqrt(1 - u)
        side = np.sqrt(u) * np.cos(phi)
        axial = np.sqrt(u) * np.sin(phi)
        z = z + axial * 2 * radius * inward / (inward**2 + side**2)
        passed += np.count_nonzero(z >= length)
        z = z[(z > 0) & (z < length)]
    return passed / count, struck


transmission = 1 - thickness / diameter
traced, struck = trace_transmission(thickness)
# Allowance: second-order term (t/d)^2 plus the statistical error.
assert abs(traced - transmission) < 1e-3
assert abs(struck - 2 * thickness / diameter) < 1.5e-3

# Test: mean relative speed over mean speed for random pairs
v1 = rng.standard_normal((1_000_000, 3))
v2 = rng.standard_normal((1_000_000, 3))
speed_ratio = (np.linalg.norm(v1 - v2, axis=1).mean()
               / np.linalg.norm(v1, axis=1).mean())
assert abs(speed_ratio / np.sqrt(2) - 1) < 0.005

# Sizes of neglected effects
free_path = k * T / (np.sqrt(2) * np.pi * molecule_diameter**2 * p_up)
knudsen = free_path / diameter
p_limit = p_up * knudsen / 10
assert knudsen > 10
wall_share = area / (6 * volume_up**(2 / 3))
warm_change = conductance(m_air, T + 5) / c_mean_mass - 1
p_down_species = p_up * np.sum(
    fractions * c_species / (c_species + pump_speed))
c_water = conductance(mass(water_g))

# Molecular rates in the example
n_up, n_down = p_up / (k * T), p_down / (k * T)
forward, backward = c_mix * n_up, c_mix * n_down
assert abs((forward - backward) * k * T / throughput - 1) < 1e-10

print(f"Temperature: {T:.0f} K")
print(f"Aperture area: {area / cm**2:.2f} cm2")
print(f"Aperture diameter: {diameter / cm:.3f} cm")
for name, x, g, c in zip(names, fractions, molar_g, c_species):
    print(f"{name}: fraction {x:.4f}, M {g:.3f} g/mol, "
          f"C {c / litre:.2f} L/s")
print(f"Mean molar mass of dry air: {mean_molar_g:.3f} g/mol")
print(f"Mean molecular mass of dry air: {m_air:.4e} kg")
print(f"Mean speed, mean mass: {mean_speed(m_air):.1f} m/s")
print(f"Quarter of mean speed: {mean_speed(m_air) / 4:.2f} m/s")
print(f"C from mean molar mass: {c_mean_mass / litre:.3f} L/s")
print(f"C from species average: {c_mix / litre:.3f} L/s")
print(f"C from quadrature: {c_quad / litre:.3f} L/s")
print(f"C from counted molecules: {c_count / litre:.2f} L/s")
print(f"Molecules counted through hole: {hits}")
print(f"Upstream pressure: {p_up / torr:.1e} Torr")
print(f"Upstream chamber volume: {volume_up / litre:.0f} L")
print(f"Pump speed: {pump_speed / litre:.0f} L/s")
print(f"Upstream number density: {n_up * cm**3:.3e} cm^-3")
print(f"Forward molecular rate: {forward:.3e} 1/s")
print(f"Backward molecular rate: {backward:.3e} 1/s")
print(f"Net molecular rate: {forward - backward:.3e} 1/s")
print(f"Downstream pressure: {p_down / torr:.3e} Torr")
print(f"Throughput: {throughput / torr / litre:.3e} Torr L/s")
print(f"Effective pumping speed: {s_eff / litre:.2f} L/s")
print(f"Steady P1 from time run: {run.y[0, -1] / torr:.3e} Torr")
print(f"Steady P2 from time run: {run.y[1, -1] / torr:.3e} Torr")
print(f"Plate thickness: {thickness * 1e3:.2f} mm")
print(f"Thickness over diameter: {thickness / diameter:.4f}")
print(f"Transmission, first order: {transmission:.4f}")
print(f"Transmission, ray tracing: {traced:.4f}")
print(f"Share striking side wall, ray tracing: {struck:.4f}")
print(f"C with plate thickness: {c_mix * traced / litre:.2f} L/s")
print(f"Relative speed over mean speed: {speed_ratio:.4f}")
print(f"Rough molecular diameter: {molecule_diameter * 1e9:.2f} nm")
print(f"Mean free path upstream: {free_path / cm:.0f} cm")
print(f"Mean free path over diameter: {knudsen:.0f}")
print(f"Pressure where that ratio is 10: {p_limit / torr:.1e} Torr")
print(f"Hole share of cubic chamber wall: {100 * wall_share:.3f} %")
print(f"Change of C for +5 K: {100 * warm_change:.2f} %")
print(f"P2 species by species: {p_down_species / torr:.4e} Torr")
print(f"P2 from average C: {p_down / torr:.4e} Torr")
print(f"C for water vapour: {c_water / litre:.2f} L/s")
print(f"C water over C air: {c_water / c_mix:.3f}")
print(f"C argon over C air: {c_species[2] / c_mix:.3f}")
print("PASS")
```

Output:

```
Temperature: 293 K
Aperture area: 1.00 cm2
Aperture diameter: 1.128 cm
N2: fraction 0.7808, M 28.014 g/mol, C 11.76 L/s
O2: fraction 0.2095, M 31.998 g/mol, C 11.01 L/s
Ar: fraction 0.0093, M 39.948 g/mol, C 9.85 L/s
CO2: fraction 0.0004, M 44.009 g/mol, C 9.39 L/s
Mean molar mass of dry air: 28.966 g/mol
Mean molecular mass of dry air: 4.8099e-26 kg
Mean speed, mean mass: 462.8 m/s
Quarter of mean speed: 115.70 m/s
C from mean molar mass: 11.570 L/s
C from species average: 11.587 L/s
C from quadrature: 11.587 L/s
C from counted molecules: 11.50 L/s
Molecules counted through hole: 41750
Upstream pressure: 1.0e-04 Torr
Upstream chamber volume: 30 L
Pump speed: 100 L/s
Upstream number density: 3.296e+12 cm^-3
Forward molecular rate: 3.819e+16 1/s
Backward molecular rate: 3.965e+15 1/s
Net molecular rate: 3.422e+16 1/s
Downstream pressure: 1.038e-05 Torr
Throughput: 1.038e-03 Torr L/s
Effective pumping speed: 10.38 L/s
Steady P1 from time run: 1.000e-04 Torr
Steady P2 from time run: 1.038e-05 Torr
Plate thickness: 0.20 mm
Thickness over diameter: 0.0177
Transmission, first order: 0.9823
Transmission, ray tracing: 0.9826
Share striking side wall, ray tracing: 0.0348
C with plate thickness: 11.39 L/s
Relative speed over mean speed: 1.4143
Rough molecular diameter: 0.37 nm
Mean free path upstream: 50 cm
Mean free path over diameter: 44
Pressure where that ratio is 10: 4.4e-04 Torr
Hole share of cubic chamber wall: 0.017 %
Change of C for +5 K: 0.85 %
P2 species by species: 1.0383e-05 Torr
P2 from average C: 1.0384e-05 Torr
C for water vapour: 14.67 L/s
C water over C air: 1.266
C argon over C air: 0.850
PASS
```
